\section*{Soft thresholding and the sum rule}

\textbf{Problem.} Without constraints, sparse modelling continues imaginary-time data by soft thresholding in the singular basis of the kernel. (a) Derive this result and show where the absence of constraints enters. (b) Impose the sum rule and derive the first correction. (c) Evaluate it for a BCS spectrum with sharp coherence peaks.

\subsection*{Conventions}

Set $\hbar=1$ and $\beta=1/(k_BT)$. The spectral function $A(\omega)$ is even, has unit integral and vanishes for $|\omega|>W$. The fermionic Green function, taken positive, is
\begin{equation}
\mathcal G(\tau)=\int_{-W}^{W}\frac{e^{-\tau\omega}}{1+e^{-\beta\omega}}\,A(\omega)\,d\omega .
\end{equation}
Divide $[0,W]$ into $N$ bins with centres $\omega_j=(j+\tfrac12)W/N$, $j=0,\dots,N-1$, and place the total weight $\rho_j$ of each pair of mirror bins equally at $\pm\omega_j$. The data $G_i=2\mathcal G(\tau_i)$ at $\tau_i=i\beta/(2N)$, $i=0,\dots,N$, are then modelled by
\begin{equation}
G=K\rho,\qquad K_{ij}=\frac{\cosh[(\beta/2-\tau_i)\omega_j]}{\cosh(\beta\omega_j/2)} .
\end{equation}
Write $K=U\,\mathrm{diag}(s_l)\,V^{T}$, with $s_0\ge s_1\ge\dots>0$, $V$ orthogonal and the columns of $U$ orthonormal. Define $G'=U^TG$ and $\rho'=V^T\rho$. Norms $\|\cdot\|$ are Euclidean. For $\lambda>0$ the cost is
\begin{equation}\label{eq:cost}
F=\sum_l\Big[\tfrac12\,(G'_l-s_l\rho'_l)^2+\lambda|\rho'_l|\Big].
\end{equation}

\subsection*{(a) Where the assumption enters}

If $\rho$ is unconstrained, the $\rho'_l$ vary independently and each term of \eqref{eq:cost} can be minimised separately. This is the step that uses the assumption.

Put $z_l=s_lG'_l$. For $\rho'_l\neq0$, stationarity requires $s_l^2\rho'_l=z_l-\lambda\,\mathrm{sign}\,\rho'_l$, which is solvable when $|z_l|>\lambda$. Otherwise the one-sided slopes at zero, $-z_l-\lambda$ and $-z_l+\lambda$, enclose zero, and the minimum lies at $\rho'_l=0$. Hence
\begin{equation}\label{eq:soft}
\rho'^{(0)}_l=\frac{S_\lambda(z_l)}{s_l^2},\qquad
S_\lambda(z)=\mathrm{sign}(z)\max(|z|-\lambda,0).
\end{equation}
Every component with $s_l|G'_l|\le\lambda$ is removed. Call the retained set $I$, and write $\sigma_l=\mathrm{sign}\,z_l$.

\subsection*{(b) Correction from the sum rule}

Impose $\sum_j\rho_j=1$, leaving the signs of the $\rho_j$ free. In the singular basis this reads
\begin{equation}\label{eq:rule}
\sum_l c_l\rho'_l=1,\qquad c_l=\sum_jV_{jl}=s_lU_{0l}.
\end{equation}
The last equality follows from $K_{0j}=1$ and $KV=U\,\mathrm{diag}(s_l)$. Solution \eqref{eq:soft} misses the sum rule by
\begin{equation}
\delta=1-\sum_{l\in I}c_l\rho'^{(0)}_l .
\end{equation}
For noise-free data $G=K\rho^*$ from a normalised spectrum $\rho^*$, we have $z_l=s_l^2\rho'^*_l$ and $\sum_lc_l\rho'^*_l=1$, so that
\begin{equation}\label{eq:deficit}
\delta=\sum_{l\notin I}c_l\rho'^*_l+\lambda\sum_{l\in I}\frac{\sigma_lc_l}{s_l^2}.
\end{equation}
The first sum comes from the removed components, the second from the shrinkage of the retained ones.

Since $F$ is strictly convex and the constraint is linear, the constrained minimum is unique and minimises $F-\nu(\sum_lc_l\rho'_l-1)$ for a suitable Lagrange multiplier $\nu$. At fixed $\nu$ the terms separate again, with $z_l$ replaced by $z_l+\nu c_l$:
\begin{equation}\label{eq:full}
\rho'_l=\frac{S_\lambda(z_l+\nu c_l)}{s_l^2},\qquad
\sum_l\frac{c_l\,S_\lambda(z_l+\nu c_l)}{s_l^2}=1 .
\end{equation}
The components are now coupled through the single number $\nu$.

The function $S_\lambda$ has slope one outside $[-\lambda,\lambda]$ and zero inside. If no $|z_l|$ equals $\lambda$, the second equation of \eqref{eq:full} near $\nu=0$ is therefore $1-\delta+\nu B=1$, where
\begin{equation}
B=\sum_{l\in I}\frac{c_l^2}{s_l^2}=\sum_{l\in I}U_{0l}^2\le1 .
\end{equation}
For $B>0$ the first correction is
\begin{equation}\label{eq:first}
\nu=\frac{\delta}{B},\qquad
\rho'^{(1)}_l=\frac{\delta}{B}\,\frac{U_{0l}}{s_l}\quad(l\in I),
\end{equation}
and $\rho'^{(1)}_l=0$ for $l\notin I$. The missing weight is thus distributed over the retained components with amplitudes proportional to $U_{0l}/s_l$.

Equation \eqref{eq:full} is piecewise linear in $\nu$. Consequently \eqref{eq:first} is the complete correction provided no component crosses a threshold:
\begin{equation}\label{eq:check}
\sigma_l(z_l+\nu c_l)>\lambda\quad(l\in I),\qquad
|z_l+\nu c_l|\le\lambda\quad(l\notin I).
\end{equation}

\subsection*{(c) Size for a BCS spectrum}

Represent niobium by a model with an assumed gap $\Delta=1.5$ meV and an assumed cutoff $W=4\,\Delta$; all numbers below are the model's. Take $A\propto|\omega|/\sqrt{\omega^2-\Delta^2}$ for $\Delta<|\omega|<W$ and zero elsewhere. Integration over the bins gives
\begin{equation}
\rho^*_j=C\big((j+1)W/N\big)-C\big(jW/N\big),\qquad
C(\omega)=\sqrt{\frac{\max(\omega^2-\Delta^2,0)}{W^2-\Delta^2}} .
\end{equation}
Use $T=2$ K, so that $\beta\Delta=8.70$, with $N=40$, noise-free data $G=K\rho^*$ and an assumed $\lambda=1.0 \times 10^{-5}$. Diagonalising $K^TK$ gives:

\begin{center}
\begin{tabular}{ccccc}
$l$ & $s_l$ & $|U_{0l}|$ & $|z_l|/\lambda$ & $\rho'^{(1)}_l/\rho'^{(0)}_l$\\
\hline
0 & $13.8$ & $0.388$ & $1.94 \times 10^{6}$ & $7.74 \times 10^{-6}$\\
1 & $6.53$ & $0.497$ & $5.82 \times 10^{5}$ & $1.56 \times 10^{-5}$\\
2 & $1.84$ & $0.456$ & $6980$ & $3.36 \times 10^{-4}$\\
3 & $0.375$ & $0.391$ & $521$ & $-7.92 \times 10^{-4}$\\
4 & $0.0593$ & $0.323$ & $13.3$ & $0.00436$\\
5 & $0.00735$ & $0.255$ & $0.0624$ & removed
\end{tabular}
\end{center}

For $l\ge6$, $|z_l|\le s_6^2\|\rho^*\|<\lambda$, so $I=\{0,\dots,4\}$. The two terms of \eqref{eq:deficit} are $-2.34 \times 10^{-5}$ and $4.75 \times 10^{-5}$, and
\begin{equation}
\delta=2.42 \times 10^{-5},\qquad B=0.862,\qquad \nu=2.80 \times 10^{-5}.
\end{equation}

Now check \eqref{eq:check}. The smallest $\sigma_l(z_l+\nu c_l)$ in $I$ is $13.4\,\lambda$, and $|z_5+\nu c_5|=0.0572\,\lambda$. For $l\ge6$, the bound $|c_l|\le s_l$ gives
\begin{equation}
|z_l+\nu c_l|\le s_6^2\|\rho^*\|+|\nu|s_6=0.0126\,\lambda .
\end{equation}
No threshold is crossed, so \eqref{eq:first} is the complete correction. Its size is
\begin{equation}
\|\rho^{(1)}\|/\|\rho^*\|=0.0761\,\%.
\end{equation}

The coherence-peak bins, just outside $\pm\Delta$, together hold the true weight $0.118$. Thresholding returns $0.0350$, and the sum rule changes this by $2.93 \times 10^{-5}$.

The correction lies in the span of the five retained singular vectors. It therefore cannot restore the part of $\rho^*$ orthogonal to them, whose norm is $47.8\,\%$ of $\|\rho^*\|$. In this model the sum rule repairs the total weight with a correction whose norm is less than a tenth of the error left by the removed components.